# Fermi level of a weakly compensated semiconductor from acceptor–donor complexes: test program

```python
"""
RESULT UNDER TEST
Weakly compensated n-type semiconductor, T -> 0 and then K -> 0:
the Fermi level lies mu = c * e^2 N^(1/3) / kappa above the isolated donor
level. Balancing acceptors with zero and with two ionized donors gives
c = 0.990 if donor pairs are counted independently (an upper bound); the full
one-acceptor problem gives a slightly smaller c.

SYMBOLS
N donor density, K acceptor/donor ratio, kappa dielectric constant,
r_mu = e^2/(kappa mu), m = mean donor number in a ball of radius r_mu/2,
P0, P2 = probability that an acceptor has 0 or 2 ionized donors,
p_k = probability of a two-donor ground state with k donors in that ball.
In the one-acceptor problem lengths are in r_mu and energies in mu.
"""
import itertools
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(20241)


def random_ball(samples, k, radius):
    """k independent uniform points in a ball, for each sample."""
    x = rng.standard_normal((samples, k, 3))
    x /= np.linalg.norm(x, axis=2, keepdims=True)
    return x * (radius * rng.random((samples, k, 1)) ** (1 / 3))


# ---------- closed form of the pair integral ----------
a = sp.symbols('a', positive=True)
integrand = a**5 * (1 - a)**2 * (11 + 10*a + 3*a**2) / (12 * (1 + a)**7)
J_exact = sp.expand(sp.integrate(sp.apart(integrand, a), (a, 0, 1)))
J = float(sp.N(J_exact, 30))
J_quad = quad(sp.lambdify(a, integrand), 0, 1, epsabs=1e-14)[0]
assert abs(J - J_quad) < 1e-11
pair_integral = 8 * math.pi**2 * J
p2 = 288 * J

# definition: both electron levels above mu, points drawn in a larger ball
M_pair, R_pair = 1_000_000, 0.6
x = random_ball(M_pair, 2, R_pair)
r = np.linalg.norm(x, axis=2)
r12 = np.linalg.norm(x[:, 0] - x[:, 1], axis=1)
good = (1/r[:, 0] - 1/r12 > 1) & (1/r[:, 1] - 1/r12 > 1)
ball_volume = 4 * math.pi / 3 * R_pair**3
pair_mc = good.mean() * ball_volume**2
pair_mc_err = math.sqrt(good.mean() / M_pair) * ball_volume**2
assert abs(pair_mc - pair_integral) < 4.5 * pair_mc_err
assert r[good].max() <= 0.5

# three ionized donors: the farthest one never has a positive level
x = random_ball(200_000, 3, 1.0)
r = np.linalg.norm(x, axis=2)
far = r.argmax(axis=1)
rows = np.arange(len(r))
level = 1 / r[rows, far]
for shift in (1, 2):
    other = (far + shift) % 3
    level -= 1 / np.linalg.norm(x[rows, far] - x[rows, other], axis=1)
assert level.max() <= 1e-9
del x, r, r12, good, level

# ---------- competition among k donors ----------
K_MAX, M_RUN = 8, 250_000


def two_donor_probability(k):
    """Best pair must have lower energy than the best single donor."""
    pts = random_ball(M_RUN, k, 0.5)
    inv = 1 / np.linalg.norm(pts, axis=2)
    best = np.full(M_RUN, -np.inf)
    for i, j in itertools.combinations(range(k), 2):
        rij = np.sqrt(((pts[:, i] - pts[:, j])**2).sum(axis=1))
        best = np.maximum(best, inv[:, i] + inv[:, j] - 1/rij)
    return float((best > 1 + inv.max(axis=1)).mean())


def one_run():
    return np.array([0, 0, p2] + [two_donor_probability(k)
                                  for k in range(3, K_MAX + 1)])


run_a, run_b = one_run(), one_run()
p_mean = (run_a + run_b) / 2
for k in range(3, K_MAX + 1):
    assert p_mean[k] <= math.comb(k, 2) * p2 + 0.004


def mean_number(c):
    return math.pi / (6 * c**3)


def P0_of(c):
    return math.exp(-8 * mean_number(c))


def P2_of(c, p, kmax=K_MAX):
    m = mean_number(c)
    return sum(math.exp(-m) * m**k / math.factorial(k) * p[k]
               for k in range(2, kmax + 1))


def root(P2_function):
    return brentq(lambda c: P0_of(c) - P2_function(c), 0.8, 1.2, xtol=1e-12)


c_pair = root(lambda c: p2 * mean_number(c)**2 / 2)
c_low = root(lambda c: math.exp(-mean_number(c)) * p2 * mean_number(c)**2 / 2)
c_full = root(lambda c: P2_of(c, p_mean))
c_a, c_b = root(lambda c: P2_of(c, run_a)), root(lambda c: P2_of(c, run_b))
c_cut = root(lambda c: P2_of(c, p_mean, 5))
m_pair, m_full = mean_number(c_pair), mean_number(c_full)
P0_full = P0_of(c_full)
h = 1e-4
charge_slope = ((P2_of(c_full + h, p_mean) - P0_of(c_full + h))
                - (P2_of(c_full - h, p_mean) - P0_of(c_full - h))) / (2*h)
variance = sum((math.exp(-m_full) * m_full**k / math.factorial(k))**2
               * p_mean[k] * (1 - p_mean[k]) / (2 * M_RUN)
               for k in range(3, K_MAX + 1))
c_err = math.sqrt(variance) / abs(charge_slope)
assert abs(c_pair - 0.99) < 0.005
assert c_low < c_full < c_pair
assert abs(c_full / 0.99 - 1) < 0.015
assert abs(c_a - c_b) < 10 * c_err
assert abs(c_cut - c_full) < 1e-4

# ---------- search over donor sets around one acceptor ----------
M_SEARCH, R_SEARCH = 100_000, 1.2
donor_counts = rng.poisson(4*math.pi/3 * R_SEARCH**3 / c_full**3, M_SEARCH)
ionized = np.zeros(5, dtype=int)
largest_pair_radius = largest_radius = 0.0
for k in np.unique(donor_counts):
    left = int((donor_counts == k).sum())
    if k == 0:
        ionized[0] += left
        continue
    subsets = [s for n in range(min(k, 4) + 1)
               for s in itertools.combinations(range(k), n)]
    S = np.zeros((len(subsets), k))
    for row, members in enumerate(subsets):
        S[row, list(members)] = 1
    i, j = np.triu_indices(k, 1)
    pair_table = (S[:, i] * S[:, j]).T
    while left > 0:
        batch = min(left, 4000)
        left -= batch
        x = random_ball(batch, int(k), R_SEARCH)
        r = np.linalg.norm(x, axis=2)
        repulsion = 1 / np.linalg.norm(x[:, i] - x[:, j], axis=2)
        energy = (1 - 1/r) @ S.T + repulsion @ pair_table
        chosen = S[energy.argmin(axis=1)]
        size = chosen.sum(axis=1).astype(int)
        ionized += np.bincount(size, minlength=5)
        reach = (chosen * r).max(axis=1)
        largest_radius = max(largest_radius, reach.max())
        if (size == 2).any():
            largest_pair_radius = max(largest_pair_radius,
                                      reach[size == 2].max())
search = ionized / M_SEARCH
sigma = math.sqrt(P0_full / M_SEARCH)
assert ionized[3] == 0 and ionized[4] == 0
assert largest_pair_radius <= 0.5 and largest_radius <= 1.0
assert abs(search[0] - P0_full) < 4.5 * sigma
assert abs(search[2] - P2_of(c_full, p_mean)) < 4.5 * sigma
mean_ionized = search[1] + 2 * search[2]
assert abs(mean_ionized - 1) < 4.5 * math.sqrt(2) * sigma

# ---------- GaN example: rough typical inputs ----------
eps_perp, eps_par, mass = 9.5, 10.4, 0.2
N_cm3, K_comp = 1e16, 0.03
T_cold, T_room, T_growth = 1.0, 300.0, 1300.0
kappa = (eps_perp**2 * eps_par)**(1/3)


def aniso_potential(x, z):
    """Unit charge in a uniaxial dielectric, at distance x from the axis."""
    det = eps_perp**2 * eps_par
    return 1 / math.sqrt(det * (x*x/eps_perp + z*z/eps_par))


nodes, weights = np.polynomial.legendre.leggauss(40)
flux = volume = 0.0
d = 1e-4
for z, w in zip(nodes, weights):
    s = math.sqrt(1 - z*z)
    grad_x = (aniso_potential(s+d, z) - aniso_potential(s-d, z)) / (2*d)
    grad_z = (aniso_potential(s, z+d) - aniso_potential(s, z-d)) / (2*d)
    flux -= 2*math.pi*w * (s*eps_perp*grad_x + z*eps_par*grad_z)
    volume += 2*math.pi*w * aniso_potential(s, z)**3 / 3
assert abs(flux / (4*math.pi) - 1) < 1e-6
assert abs(volume * kappa**3 / (4*math.pi/3) - 1) < 1e-9

coulomb = const.e / (4*math.pi*const.epsilon_0) * 1e10      # eV angstrom
kB = const.k / const.e                                     # eV/K
bohr = const.physical_constants['Bohr radius'][0] * 1e10
rydberg = const.physical_constants['Rydberg constant times hc in eV'][0]
spacing = (N_cm3 * 1e-24)**(-1/3)
energy_unit = coulomb / (kappa * spacing)
mu_pair, mu_full = c_pair * energy_unit, c_full * energy_unit
r_mu = coulomb / (kappa * mu_full)
donor_radius = bohr * kappa / mass
donor_binding = rydberg * mass / kappa**2

# potential fluctuations from charged complexes, lengths in N^(-1/3)
fourier = quad(lambda q: 8*q*q/(q*q + 1)**2, 0, np.inf)[0]
assert abs(fourier - 2*math.pi) < 1e-7
r_screen = 1 / math.sqrt(4*math.pi*K_comp*abs(charge_slope))
gamma = math.sqrt(2*math.pi * 2*P0_full * K_comp * r_screen)
log_P0_slope = 24 * m_full / c_full
log_P0_spread = log_P0_slope * gamma
K_linear = K_comp / log_P0_spread**4

# resonance energy of two hydrogenic donors at the mean neighbour distance
neighbour = math.gamma(4/3) * (4*math.pi/3)**(-1/3) * spacing
R = neighbour / donor_radius
u, wu = np.polynomial.laguerre.laggauss(20)
xi, eta = 1 + u[:, None]/R, nodes[None, :]
measure = (R**2/4) * (xi**2 - eta**2) * wu[:, None] * weights * math.exp(-R)
overlap = measure.sum()
exchange = (measure * 2/(R*(xi + eta))).sum()
attraction = (measure * np.exp(-R*eta) * 2/(R*(xi - eta))).sum()
resonance_quad = exchange - overlap * attraction
resonance = 2/3 * R * math.exp(-R)
assert abs(resonance / resonance_quad - 1) < 0.03
resonance_eV = resonance * 2 * donor_binding

# temperature where isolated ionized donors equal the zero-donor acceptors
T_cross = mu_full / (kB * math.log(1 / (2 * K_comp * P0_full)))
free_fraction = 1 / (1 + 2*math.exp(mu_full / (kB*T_cross)))
assert abs(free_fraction / (K_comp*P0_full) - 1) < 0.01
thermal_donors = 4*math.pi/c_full**3 * kB*T_cold/mu_full

print("J closed form =", J_exact)
print(f"J = {J:.8e}")
print(f"pair integral I = {pair_integral:.6f} r_mu^6")
print(f"I by random pairs = {pair_mc:.5f} +- {pair_mc_err:.5f} r_mu^6")
print(f"p2 = {p2:.5f}; p3 = {p_mean[3]:.4f}; p4 = {p_mean[4]:.4f}")
print(f"pair balance: m = {m_pair:.5f}, c = {c_pair:.5f}")
print(f"pair balance: P0 = {P0_of(c_pair):.5f}")
print(f"lower bound on c = {c_low:.5f}")
print(f"full problem: m = {m_full:.4f}, c = {c_full:.5f}")
print(f"standard error of full c = {c_err:.6f}")
print(f"full problem: P0 = P2 = {P0_full:.5f}")
print(f"c shift between two runs = {c_b-c_a:.6f}")
print(f"c shift, 5 instead of 8 donors = {c_cut-c_full:.7f}")
print(f"set search: P0 = {search[0]:.5f}, P1 = {search[1]:.5f}")
print(f"set search: P2 = {search[2]:.5f}, error of P0 or P2 = {sigma:.5f}")
print(f"set search: acceptors = {M_SEARCH}, triples = {ionized[3]}")
print(f"set search: mean ionized donors = {mean_ionized:.5f}")
print(f"largest radius in a pair = {largest_pair_radius:.4f} r_mu")
print(f"GaN rough inputs: eps = {eps_perp}, {eps_par}; mass = {mass} m_e")
print(f"N = {N_cm3:.1e} cm^-3; K = {K_comp}")
print(f"geometric mean kappa = {kappa:.3f}")
print(f"N^(-1/3) = {spacing:.1f} angstrom")
print(f"e^2 N^(1/3)/kappa = {energy_unit:.6f} eV")
print(f"mu, pair balance = {mu_pair:.6f} eV")
print(f"mu, full problem = {mu_full:.6f} eV")
print(f"mu/k_B, full problem = {mu_full/kB:.1f} K")
print(f"r_mu = {r_mu:.1f} angstrom; half = {r_mu/2:.1f} angstrom")
print(f"donor orbital radius = {donor_radius:.1f} angstrom")
print(f"hydrogenic donor binding = {donor_binding:.4f} eV")
print(f"mean neighbour distance = {neighbour:.1f} angstrom")
print(f"two-orbital resonance energy there = {resonance_eV:.2e} eV")
print(f"charge slope dq/dc = {charge_slope:.4f}")
print(f"screening length = {r_screen*spacing:.0f} angstrom")
print(f"gamma, rms energy from charged complexes = {gamma*energy_unit:.6f} eV")
print(f"gamma/mu = {gamma/c_full:.3f}")
print(f"gamma times d ln P0/d mu = {log_P0_spread:.2f}")
print(f"K where that product is one = {K_linear:.4f}")
print(f"kT/mu at {T_cold:.0f} K = {kB*T_cold/mu_full:.4f}")
print(f"donors per acceptor in a kT shell, 1 K = {thermal_donors:.2f}")
print(f"kT/mu at {T_room:.0f} K = {kB*T_room/mu_full:.2f}")
print(f"isolated-donor crossover temperature = {T_cross:.2f} K")
print(f"mu/kT at rough growth T {T_growth:.0f} K = "
      f"{mu_full/(kB*T_growth):.4f}")
print("tests ok")
```

It prints:

```
J closed form = 305/48 - 55*log(2)/6
J = 3.17511534e-04
pair integral I = 0.025070 r_mu^6
I by random pairs = 0.02498 +- 0.00014 r_mu^6
p2 = 0.09144; p3 = 0.1855; p4 = 0.2670
pair balance: m = 0.53979, c = 0.98990
pair balance: P0 = 0.01332
lower bound on c = 0.96044
full problem: m = 0.5548, c = 0.98088
standard error of full c = 0.000040
full problem: P0 = P2 = 0.01181
c shift between two runs = -0.000103
c shift, 5 instead of 8 donors = -0.0000445
set search: P0 = 0.01173, P1 = 0.97628
set search: P2 = 0.01199, error of P0 or P2 = 0.00034
set search: acceptors = 100000, triples = 0
set search: mean ionized donors = 1.00026
largest radius in a pair = 0.4904 r_mu
GaN rough inputs: eps = 9.5, 10.4; mass = 0.2 m_e
N = 1.0e+16 cm^-3; K = 0.03
geometric mean kappa = 9.791
N^(-1/3) = 464.2 angstrom
e^2 N^(1/3)/kappa = 0.003169 eV
mu, pair balance = 0.003137 eV
mu, full problem = 0.003108 eV
mu/k_B, full problem = 36.1 K
r_mu = 473.2 angstrom; half = 236.6 angstrom
donor orbital radius = 25.9 angstrom
hydrogenic donor binding = 0.0284 eV
mean neighbour distance = 257.1 angstrom
two-orbital resonance energy there = 1.84e-05 eV
charge slope dq/dc = -0.2264
screening length = 1589 angstrom
gamma, rms energy from charged complexes = 0.000391 eV
gamma/mu = 0.126
gamma times d ln P0/d mu = 1.68
K where that product is one = 0.0038
kT/mu at 1 K = 0.0277
donors per acceptor in a kT shell, 1 K = 0.37
kT/mu at 300 K = 8.32
isolated-donor crossover temperature = 4.97 K
mu/kT at rough growth T 1300 K = 0.0277
tests ok
```
